# Factor-group analysis of zone-centre phonons in tetragonal zirconia

## Problem

Tetragonal ZrO$_2$, space group $P4_2/nmc$, has six atoms in its primitive cell. With $x,y$ along the two equal cell edges $a$ and $z$ along $c$, their fractional positions are

$$\text{Zr}_1(0,0,0),\quad \text{Zr}_2(\tfrac12,\tfrac12,\tfrac12),$$

$$\text{O}_1(0,\tfrac12,\zeta),\quad \text{O}_2(0,\tfrac12,\zeta+\tfrac12),\quad \text{O}_3(\tfrac12,0,-\zeta),\quad \text{O}_4(\tfrac12,0,\tfrac12-\zeta),$$

with $\zeta\neq\frac14$.

(a) Decompose the 18 zone-centre modes into irreducible representations of $D_{4h}$.

(b) Find how many distinct optical frequencies are Raman active, infrared active and silent, at zero macroscopic electric field.

(c) Symmetry supplies no frequency values, so take a spring model with $a=0.360$ nm, $c=0.518$ nm, $\zeta=0.20$, $m_O=15.999$ u and $m_{Zr}=91.224$ u. The springs are $K_s=150$ N/m (short Zr–O), $K_l=40$ N/m (long Zr–O), $K_O=15$ N/m (O–O pairs near 0.26 nm) and $K_Z=15$ N/m (Zr–Zr pairs near 0.36 nm). All are unstretched at rest. Find the ten optical frequencies.

(d) Restore the macroscopic field, using rough effective charges $Z=5.4$ for Zr and $-Z/2$ for O and electronic permittivity $\varepsilon_\infty=5.0$. What changes, and what does this mean for a gate dielectric?

## Solution

### (a) Operations, characters and reduction

An operation sends a position $\mathbf r$ to $R\mathbf r+\mathbf t$. Zr must land on Zr, so, apart from lattice translations, $\mathbf t$ is $0$ or $\boldsymbol\tau=(\frac12,\frac12,\frac12)$.

With $\mathbf t=0$, the oxygen columns at $(0,\frac12)$ and $(\frac12,0)$ have opposite heights. An operation that keeps each column must therefore keep $z$; one that exchanges them must reverse $z$. This gives eight operations: $E$, $C_2$, $2\sigma_v$, $2S_4$ and $2C_2''$. The mirrors $\sigma_v$ reverse $x$ or $y$; the $C_2''$ axes lie along the cell diagonals.

Inversion followed by $\boldsymbol\tau$ exchanges $\text{Zr}_1\leftrightarrow\text{Zr}_2$, $\text{O}_1\leftrightarrow\text{O}_4$ and $\text{O}_2\leftrightarrow\text{O}_3$. Multiplying the first eight by it yields $i$, $\sigma_h$, $2C_2'$, $2C_4$ and $2\sigma_d$, with $C_2'$ along $x,y$. These 16 rotation parts form $D_{4h}$. The translation $\boldsymbol\tau$ alone is not a symmetry, because it sends $\text{O}_1$ to $(\frac12,0,\zeta+\frac12)$, which is empty unless $\zeta=\frac14$ (or one of the special values $0,\frac12,\frac34$).

An atom contributes to the character only if it returns to its own site modulo a lattice vector. It then contributes

$$\operatorname{tr}R=\det(R)\,(1+2\cos\theta),$$

where $\theta$ is the rotation angle of the proper part $\det(R)R$.

The operations containing $\boldsymbol\tau$ exchange the Zr atoms. They also move every O: $i,\sigma_h,C_2'$ exchange columns, while $C_4,\sigma_d$ shift each column by $c/2$. Their characters vanish. Among the others, $E,C_2,\sigma_v$ fix all six atoms, whereas $S_4,C_2''$ fix just the two Zr atoms. Hence

$$\chi(E)=6\cdot3=18,\quad \chi(C_2)=6(-1)=-6,\quad \chi(\sigma_v)=6,$$

$$\chi(S_4)=2(-1)=-2,\quad \chi(C_2'')=2(-1)=-2.$$

For a one-dimensional representation, $E$ and $C_2$ have character 1. Let $s,d,v$ be its characters for $S_4,C_2'',\sigma_v$. Each of these classes has two members, so

$$n=\frac{18-6-4s-4d+12v}{16}=\frac{3-s-d+3v}{4}.$$

| Representation | $s$ | $d$ | $v$ | $n$ |
|---|---|---|---|---|
| $A_{1g}$ | 1 | 1 | 1 | 1 |
| $A_{2g}$ | 1 | −1 | −1 | 0 |
| $B_{1g}$ | −1 | −1 | 1 | 2 |
| $B_{2g}$ | −1 | 1 | −1 | 0 |
| $A_{1u}$ | −1 | 1 | −1 | 0 |
| $A_{2u}$ | −1 | −1 | 1 | 2 |
| $B_{1u}$ | 1 | −1 | −1 | 0 |
| $B_{2u}$ | 1 | 1 | 1 | 1 |

Both $E_g$ and $E_u$ have characters $2$ for $E$, $-2$ for $C_2$ and zero for $S_4,C_2'',\sigma_v$. Each occurs $(36+12)/16=3$ times. Therefore

$$\Gamma=A_{1g}+2B_{1g}+3E_g+2A_{2u}+B_{2u}+3E_u.$$

The dimension is $1+2+6+2+1+6=18$, as required.

### (b) Activity and number of frequencies

A uniform displacement transforms as a vector: $z$ as $A_{2u}$ and $(x,y)$ as $E_u$. Removing these three acoustic modes leaves

$$\Gamma_{\rm opt}=A_{1g}+2B_{1g}+3E_g+A_{2u}+B_{2u}+2E_u.$$

First-order infrared absorption needs a nonzero derivative of the dipole with respect to the mode coordinate. The coordinate must then transform like a vector component, so $A_{2u}+2E_u$ are active: three frequencies and five branches.

First-order, nonresonant Raman scattering needs a derivative of the symmetric polarizability tensor. Its components transform as

$$x^2+y^2,\ z^2:\ 2A_{1g};\quad x^2-y^2:\ B_{1g};\quad xy:\ B_{2g};\quad (xz,yz):\ E_g.$$

The active modes are $A_{1g}+2B_{1g}+3E_g$: six frequencies and nine branches. The remaining $B_{2u}$ mode is silent in both spectra.

Why can symmetry fix this number without the forces? Modes of different representations do not mix, and the two partners of an $E$ mode have equal frequencies. Modes of the same representation may mix, but mixing does not change their number. There are thus ten frequencies, unless force constants happen to make two coincide.

These are selection rules, not promises of intensity. In backscattering along $c$, both light polarizations lie in the $xy$ plane, so the $xz,yz$ elements needed by $E_g$ are not sampled. An oriented film then shows at most the three $A_{1g}$ and $B_{1g}$ lines.

### (c) Frequencies of the spring model

For a spring with unit vector $\mathbf n$ from atom $i$ to atom $j$, the length change to first order is $\mathbf n\cdot(\mathbf u_j-\mathbf u_i)$. Hence

$$m_i\omega^2\mathbf u_i=\sum_j K_{ij}\mathbf n(\mathbf n\cdot(\mathbf u_i-\mathbf u_j)).$$

Both mirrors $\sigma_v$ leave every atom on its site, so $x$, $y$ and $z$ displacements do not mix.

Each O has two short and two long Zr–O bonds. Their horizontal directions and Zr partners are:

- $\text{O}_1$: short along $y$ to $\text{Zr}_1$, long along $x$ to $\text{Zr}_2$.
- $\text{O}_2$: short along $x$ to $\text{Zr}_2$, long along $y$ to $\text{Zr}_1$.
- $\text{O}_3$: short along $x$ to $\text{Zr}_1$, long along $y$ to $\text{Zr}_2$.
- $\text{O}_4$: short along $y$ to $\text{Zr}_2$, long along $x$ to $\text{Zr}_1$.

There are also four springs from $\text{O}_1$ to $\text{O}_4$ neighbours, four from $\text{O}_2$ to $\text{O}_3$, and two vertical springs from each O within its column. Each Zr has eight springs to the other Zr sublattice. Springs joining Zr atoms one edge $a$ apart are not stretched at the zone centre.

The short and long bonds measure 0.2077 and 0.2378 nm. Their vertical extents are $\zeta c=0.1036$ nm and $(\frac12-\zeta)c=0.1554$ nm, so

$$k_s=2K_s\left(\frac{0.1036}{0.2077}\right)^2=74.65,\qquad k_l=2K_l\left(\frac{0.1554}{0.2378}\right)^2=34.16\ \text{N/m}.$$

Their sum is $k=108.81$ N/m. The corresponding horizontal constants use $a/2=0.180$ nm:

$$\alpha=2K_l\left(\frac{0.180}{0.2378}\right)^2=45.84,\qquad \beta=2K_s\left(\frac{0.180}{0.2077}\right)^2=225.35\ \text{N/m}.$$

For O–O springs between columns, of length 0.2598 nm, define $\kappa_z=8K_On_z^2=4.77$ and $\kappa_x=8K_On_x^2=57.61$ N/m. For Zr–Zr springs of length 0.3632 nm, $\mu_z=16K_Zn_z^2=122.08$ and $\mu_x=16K_Zn_x^2=58.96$ N/m. Here $n_x,n_z$ are direction cosines of the spring concerned. If $\lambda=\omega^2$ is expressed in (N/m)/u, the wavenumber is $\tilde\nu=130.28\sqrt\lambda$ cm$^{-1}$.

**Vertical motion.** Inversion and $C_2''$ fix the patterns. Inversion links $\text{O}_1,\text{O}_4$ and $\text{O}_2,\text{O}_3$; $C_2''$ links $\text{O}_1,\text{O}_3$ and $\text{O}_2,\text{O}_4$. Both reverse $z$. With the characters from (a), the amplitudes of $(\text{O}_1,\text{O}_2,\text{O}_3,\text{O}_4)$ are

$$A_{1g}:(u,u,-u,-u),\quad B_{1g}:(u,-u,u,-u),$$

$$A_{2u}:(u,u,u,u),\quad B_{2u}:(u,-u,-u,u).$$

Zr is at rest in $A_{1g}$ and $B_{2u}$, moves as $(w,-w)$ in $B_{1g}$ and as $(w,w)$ in $A_{2u}$. The equation for $\text{O}_1$ is

$$m_O\lambda u_1=k_s(u_1-w_1)+k_l(u_1-w_2)+\tfrac12\kappa_z(u_1-u_4)+2K_O(u_1-u_2).$$

For $A_{1g}$, $u_1-u_4=2u$ and $u_1-u_2=0$:

$$\lambda=\frac{k+\kappa_z}{m_O}=\frac{113.58}{15.999}=7.10,\qquad \tilde\nu=347.1\ \text{cm}^{-1}.$$

For $B_{2u}$ these differences are $0$ and $2u$:

$$\lambda=\frac{k+4K_O}{m_O}=\frac{168.81}{15.999}=10.55,\qquad \tilde\nu=423.2\ \text{cm}^{-1}.$$

For $A_{2u}$, each Zr has four short and four long bonds, twice the number at O. Thus

$$m_O\lambda u=k(u-w),\qquad m_{Zr}\lambda w=-2k(u-w).$$

Dividing by the masses and subtracting gives

$$\lambda=k\left(\frac1{m_O}+\frac2{m_{Zr}}\right)=9.19,\qquad \tilde\nu=394.9\ \text{cm}^{-1}.$$

For $B_{1g}$, $w_1=w$ and $w_2=-w$. The short bonds of $\text{Zr}_1$ end on O moving by $u$, the long ones on O moving by $-u$:

$$m_O\lambda u=(k+\kappa_z+4K_O)u+(k_l-k_s)w,$$

$$m_{Zr}\lambda w=2(k_l-k_s)u+(2k+\mu_z)w.$$

After division by the masses, the diagonal entries are 10.850 and 3.724, and the product of the off-diagonal entries is $2(k_l-k_s)^2/(m_Om_{Zr})=2.246$. Thus

$$\lambda=7.287\pm\sqrt{3.563^2+2.246}=11.152,\ 3.421,$$

or 435.1 and 241.0 cm$^{-1}$.

**Horizontal motion.** Consider $x$; the $y$ partner has the same frequency. Inversion parity makes the $E_u$ amplitudes $\text{O}_1=\text{O}_4=p$, $\text{O}_2=\text{O}_3=q$ and $\text{Zr}_1=\text{Zr}_2=w$. The O–O and Zr–Zr springs are then not stretched:

$$m_O\lambda p=\alpha(p-w),\quad m_O\lambda q=\beta(q-w),$$

$$m_{Zr}\lambda w=-\alpha(p-w)-\beta(q-w).$$

Set $P=p-w$, $Q=q-w$ to remove the translation:

$$\lambda P=\alpha\left(\frac1{m_O}+\frac1{m_{Zr}}\right)P+\frac\beta{m_{Zr}}Q,$$

$$\lambda Q=\frac\alpha{m_{Zr}}P+\beta\left(\frac1{m_O}+\frac1{m_{Zr}}\right)Q.$$

The trace and determinant of this matrix give

$$\lambda^2-(\alpha+\beta)\left(\frac1{m_O}+\frac1{m_{Zr}}\right)\lambda+\alpha\beta\left(\frac1{m_O^2}+\frac2{m_Om_{Zr}}\right)=0.$$

Numerically, $\lambda^2-19.923\lambda+54.51=0$. Its roots, 3.274 and 16.649, give 235.7 and 531.6 cm$^{-1}$.

For $E_g$, atoms exchanged by inversion move oppositely: $\text{O}_1=p$, $\text{O}_4=-p$, $\text{O}_2=q$, $\text{O}_3=-q$, $\text{Zr}_1=w$, $\text{Zr}_2=-w$. The intersublattice springs are now stretched:

$$m_O\lambda p=(\alpha+\kappa_x)p+\alpha w,\qquad m_O\lambda q=(\beta+\kappa_x)q+\beta w,$$

$$m_{Zr}\lambda w=\alpha p+\beta q+(\alpha+\beta+\mu_x)w.$$

Let $A=(\alpha+\kappa_x)/m_O=6.466$, $B=(\beta+\kappa_x)/m_O=17.686$ and $C=(\alpha+\beta+\mu_x)/m_{Zr}=3.619$. Expanding the determinant along its first row gives

$$(A-\lambda)(B-\lambda)(C-\lambda)-\frac{\beta^2}{m_Om_{Zr}}(A-\lambda)-\frac{\alpha^2}{m_Om_{Zr}}(B-\lambda)=0,$$

or $\lambda^3-27.77\lambda^2+165.5\lambda-163.4=0$. The roots are 1.230, 6.695 and 19.85, hence 144.5, 337.1 and 580.4 cm$^{-1}$.

The model spectrum is therefore:

- Raman: $A_{1g}$ 347.1; $B_{1g}$ 241.0, 435.1; $E_g$ 144.5, 337.1, 580.4 cm$^{-1}$.
- Infrared: $A_{2u}$ 394.9; $E_u$ 235.7, 531.6 cm$^{-1}$.
- Silent: $B_{2u}$ 423.2 cm$^{-1}$.

**The cubic limit.** At $\zeta=\frac14$, with $c=\sqrt2a$ and equal Zr–O springs, $\boldsymbol\tau$ becomes a lattice translation. First-order spectra then require $\text{O}_1,\text{O}_3$ to move together, likewise $\text{O}_2,\text{O}_4$ and the two Zr. The $A_{1g}$ and $B_{2u}$ patterns fail this condition. One $B_{1g}$ and one $E_g$ mode survive and merge into a Raman triplet; $A_{2u}$ and one optical $E_u$ merge into an infrared triplet. The cubic phase thus has one Raman and one infrared frequency. Of the five extra Raman lines in the tetragonal phase, one comes from the splitting of the triplet and four from the doubled cell. Of the two extra infrared lines, one comes from each cause.

### (d) The macroscopic field and a real gate film

For a longitudinal wave without free charge, the electric displacement vanishes: $\varepsilon_0\varepsilon_\infty E+P_{\rm ion}=0$. In $A_{2u}$, with $S=u-w$ and cell volume $V=a^2c$,

$$P_{\rm ion}=\frac eV(2Zw-2Zu)=-\frac{2Ze}{V}S,\qquad E=\frac{2Ze}{\varepsilon_0\varepsilon_\infty V}S.$$

The added forces are $ZeE$ on Zr and $-ZeE/2$ on O. In the equation for $S$ they add $ZeE[1/(2m_O)+1/m_{Zr}]$ to $\lambda S$. Therefore

$$\lambda_L=(k+G)\left(\frac1{m_O}+\frac2{m_{Zr}}\right),\qquad G=\frac{Z^2e^2}{\varepsilon_0\varepsilon_\infty V}=251.9\ \text{N/m}.$$

The frequency rises from 394.9 to $394.9\sqrt{1+251.9/108.81}\approx719$ cm$^{-1}$. The field is not a small correction.

For a wave along $x$, $P_{\rm ion}=-(Ze/V)(P+Q)$. The same steps add $g(P+Q)$ to both $E_u$ equations, where $g=G[1/(2m_O)+1/m_{Zr}]=10.63$ (N/m)/u. The new trace is $19.923+2g=41.19$ and the determinant is 234.7, giving 340.5 and 763.6 cm$^{-1}$. The $y$ partners stay transverse at 235.7 and 531.6 cm$^{-1}$. There are now twelve distinct frequencies; for a wave along $z$ there are still ten. This is why the count in (b) excludes longitudinal–transverse splitting.

The same springs determine the static permittivity. In a static field along $z$, force balance on O gives $kS=-ZeE/2$, so $P_{\rm ion}=Z^2e^2E/(Vk)$. Along $x$, $\alpha P=\beta Q=-ZeE/2$. Hence

$$\varepsilon_z=\varepsilon_\infty\left(1+\frac Gk\right)=16.6,\qquad \varepsilon_x=\varepsilon_\infty\left[1+\frac G2\left(\frac1\alpha+\frac1\beta\right)\right]=21.5.$$

The first result is also $\varepsilon_\infty\lambda_L/\lambda_T$, where $\lambda_T$ is the zero-field value, as the Lyddane–Sachs–Teller relation requires. In the ionic part of $\varepsilon_x$, the long, soft bonds supply the fraction $\alpha^{-1}/(\alpha^{-1}+\beta^{-1})=83\%$. This share assumes isotropic O charges. If the in-plane O charge were 2.1 along the long bonds and 3.3 along the short ones, it would be 67% and $\varepsilon_x$ would be 17.5.

Film geometry decides which infrared lines appear. If $c$ is normal to the film, light at normal incidence has no $z$ field and drives just the two $E_u$ modes. At oblique incidence with a normal field component, continuity of the displacement makes the internal field proportional to $1/\varepsilon_z(\omega)$. A very thin film can then respond near the longitudinal $A_{2u}$ frequency, where $\varepsilon_z$ passes through zero.

The cell dimensions are roughly those of tetragonal zirconia, and its Raman lines lie in a broadly similar range, roughly 150 to 650 cm$^{-1}$. The springs and charges are illustrative, so individual frequencies are not predictions. The directional average permittivity, $(2\times21.5+16.6)/3=19.9$, is low beside values commonly quoted for this phase, roughly 30 to 40. Halving $\alpha$ at fixed charges would raise $\varepsilon_x$ to about 35, which shows how strongly it depends on the softest polar bonds in this model. If this is done by halving $K_l$, $\varepsilon_z$ rises only to 18.7 and the average to 29.8. A gate stack uses the component normal to the film, so in this model a film with $c$ normal to it gets the lower value $\varepsilon_z$.

Real films are also strained, often polycrystalline, and may contain other phases. If the springs vary as length$^{-6}$, in-plane strains of $+0.5\%$ and $-0.5\%$ split the 531.6 cm$^{-1}$ doublet by about 11 cm$^{-1}$ when the atoms are held at their fractional positions. A real crystal relaxes: a shift of each O along $z$ relieves both its compressed and its stretched Zr–O bonds. With the pair potential that matches this spring law, including bond tension and relaxation, the split falls to about 0.4 cm$^{-1}$, and no doublet splits by more than 2.3 cm$^{-1}$. Symmetry says that the doublets split, but the size depends strongly on relaxation, and a split adds a peak only if it is resolved. Unequal strains along $x$ and $y$ also remove $S_4$ and $C_2''$, the operations that distinguish $B_{2u}$ from $A_{2u}$ in the table of part (a). These two modes can then mix, so the formerly silent mode can appear weakly in the infrared for fields along $z$ (in the model, with about 0.6% of the $A_{2u}$ strength at this strain). Conversely, close lines of one spectrum, such as the model's $E_g$ and $A_{1g}$ Raman lines 10 cm$^{-1}$ apart, can merge if they are broad enough. A count of observed peaks therefore need not equal the ideal count. With the same spring law and a rough expansion coefficient of $10^{-5}$ K$^{-1}$, heating by 100 K lowers the top mode by 1.7 cm$^{-1}$; explicit anharmonic shifts are omitted.

The finite wavevector of a vibration confined in a thin film also shifts the lines, by an amount that depends on orientation and thickness. In the spring model without the macroscopic field, the wavevector $\pi/L$ with $L=5$ nm moves the ordered optical frequencies by at most 0.8 cm$^{-1}$ when it lies along $c$, but by 3.6 cm$^{-1}$ (at the 235.7 cm$^{-1}$ mode) when it lies along $x$. For $L=2$ nm these become 4.3 and 12 cm$^{-1}$. Surface bonding is not included.

## Calculated quantities

```
Cell a=0.360 nm, c=0.518 nm; oxygen z=0.20
Masses: Zr=91.224 u, O=15.999 u
Springs: short Zr-O=150, long Zr-O=40 N/m
Springs: O-O=15, Zr-Zr=15 N/m
Lengths: short Zr-O=0.2077, long Zr-O=0.2378 nm
Lengths: O-O between columns=0.2598, along c=0.2590 nm
Length: Zr-Zr between sublattices=0.3632 nm
Operations=16, with fractional translation=8
Class E: fixed atoms=6, character=18
Class sigma_h: fixed atoms=0, character=0
Class sigma_v: fixed atoms=6, character=6
Class C2': fixed atoms=0, character=0
Class C2: fixed atoms=6, character=-6
Class i: fixed atoms=0, character=0
Class sigma_d: fixed atoms=0, character=0
Class C2'': fixed atoms=2, character=-2
Class C4: fixed atoms=0, character=0
Class S4: fixed atoms=2, character=-2
Zr modes: B1g + Eg + A2u + Eu
O modes: A1g + B1g + 2Eg + A2u + B2u + 2Eu
All modes: A1g + 2B1g + 3Eg + 2A2u + B2u + 3Eu
Vector: A2u + Eu ; symmetric tensor: 2A1g + B1g + B2g + Eg
Distinct frequencies: Raman=6, IR=3, silent=1
k=108.814, short part=74.650, long part=34.164 N/m
alpha=45.836, beta=225.350 N/m
O-O terms: z=4.771, x=57.614 N/m
Zr-Zr terms: z=122.076, x=58.962 N/m
Eg: 144.5 1/cm, degeneracy=2, Raman
Eu: 235.7 1/cm, degeneracy=2, IR
B1g: 241.0 1/cm, degeneracy=1, Raman
Eg: 337.1 1/cm, degeneracy=2, Raman
A1g: 347.1 1/cm, degeneracy=1, Raman
A2u: 394.9 1/cm, degeneracy=1, IR
B2u: 423.2 1/cm, degeneracy=1, silent
B1g: 435.1 1/cm, degeneracy=1, Raman
Eu: 531.6 1/cm, degeneracy=2, IR
Eg: 580.4 1/cm, degeneracy=2, Raman
Rough charges: Zr=5.4 e, O=-2.7 e; electronic permittivity=5.0
A2u longitudinal, q along z: 718.9 1/cm
Eu longitudinal, q along x: 340.5, 763.6 1/cm
Distinct with field: q along x=12, z=10
Static relative permittivity: x=21.5, z=16.6
Film 5 nm: q=0.628 rad/nm, largest shift=0.78 1/cm
Raman 532 nm, index 2.2: q=0.0520 rad/nm, largest shift=0.0053 1/cm
Expansion 1e-05 1/K, heating 100 K: top-mode shift=-1.74 1/cm
Strain x=+0.5%, y=-0.5%: largest split=10.63 1/cm (Eu at 531.6 1/cm)
Assumed spring scaling under strain: length to the power -6
```
